# Linearised and exact quasiparticle energies for a one-pole self-energy

## Problem

In a first-principles calculation of a band edge, the Kohn–Sham energy $\varepsilon$ of one state is corrected by a self-energy $\Sigma(\omega)$. With a diagonal self-energy, the corrected energy $E$ solves

$$E=\varepsilon+\Sigma(E)-v ,$$

where $v$ is the expectation value of the exchange-correlation potential already contained in $\varepsilon$. Because $E$ stands on both sides, $\Sigma(E)$ is often replaced by its tangent at $\varepsilon$. Take the model

$$\Sigma(\omega)=s+\frac{a}{\omega-p},\qquad a>0,$$

with real constants $s$, $a$ and $p$, and with $\varepsilon\neq p$.

1. Find the exact roots and their quasiparticle weights. Decide which root belongs to the Kohn–Sham state.
2. Find the linearised energy $E_{\rm lin}$.
3. Find $E-E_{\rm lin}$ in closed form. Extract its leading term for a small correction, and express it through derivatives of $\Sigma$ at $\varepsilon$.
4. Find the next term and the range in which the expansion converges.
5. Show what happens to the error when the second derivative vanishes.
6. Evaluate the result for an empty band edge with $p-\varepsilon=12.0$ eV, $a=36.0$ eV² and $\Sigma(\varepsilon)-v=0.600$ eV. Judge what the one-pole model leaves out for a monolayer semiconductor channel.

## Solution

### 1. Exact roots and weights

Define

$$c=s-v,\qquad d=\varepsilon-p,\qquad x=E-\varepsilon,\qquad y=E-p=d+x .$$

The quasiparticle equation is $x=c+a/(d+x)$. Adding $d$ to both sides and writing $h=c+d$ gives $y=h+a/y$. Multiplication by $y$ then gives

$$y^2-hy-a=0,\qquad y_\pm=\frac{h\pm\sqrt{h^2+4a}}{2}.$$

The product of the roots is $-a<0$, so one root lies on each side of the pole.

The same roots are the eigenvalues of

$$\begin{pmatrix}\varepsilon+c&\sqrt a\\ \sqrt a&p\end{pmatrix}.$$

The second row of the eigenvalue equation gives an eigenvector proportional to $(1,\sqrt a/y)$, and the first row then reproduces the quasiparticle equation. The squared first component of the normalised eigenvector is the quasiparticle weight,

$$w(E)=\frac{1}{1+a/y^2}=\frac{1}{1-\Sigma'(E)},\qquad \Sigma'(\omega)=-\frac{a}{(\omega-p)^2}.$$

The model is thus a level repelled by one other state, and the two weights sum to one.

The root that evolves continuously from $E=\varepsilon$ as the correction is switched on stays on the same side of the pole as $\varepsilon$, because $y$ cannot pass through zero. It is $y_+$ for $d>0$ and $y_-$ for $d<0$. This is the root compared with the linearised energy below.

It carries more than half the weight when $y^2>a$. For $d>0$ this requires $\sqrt{h^2+4a}>2\sqrt a-h$, which holds for $h>0$ and fails for $h<0$. The case $d<0$ is its mirror image. The chosen root is therefore the dominant one if $h$ and $d$ have the same sign, that is, if the static part $c$ alone does not carry the level across the pole.

### 2. The linearised energy

Let

$$S_0=\Sigma(\varepsilon)-v=c+\frac ad .$$

Replacing $\Sigma(E)$ by $\Sigma(\varepsilon)+\Sigma'(\varepsilon)x$ gives $x=S_0+\Sigma'(\varepsilon)x$. Its solution, called $x_1$, is

$$x_1=ZS_0,\qquad Z=\frac1{1-\Sigma'(\varepsilon)}=\frac1{1+a/d^2},\qquad E_{\rm lin}=\varepsilon+x_1 .$$

This is one Newton step from $\varepsilon$. Here $Z$ is evaluated at the Kohn–Sham energy, so it differs in general from the weight $w(E)$ at the root.

### 3. The error

The difference between the pole term and its tangent can be found without a series:

$$\frac{a}{d+x}-\frac ad=-\frac{ax}{d(d+x)},$$

$$-\frac{ax}{d(d+x)}+\frac{ax}{d^2}=\frac{ax}{d^2}\,\frac{-d+(d+x)}{d+x}=\frac{ax^2}{d^2(d+x)} .$$

The quasiparticle equation therefore reads

$$x=S_0-\frac{a}{d^2}x+\frac{ax^2}{d^2(d+x)} .$$

Moving the linear term to the left gives $x/Z$ there. Multiplying by $Z$, and using $Za/d^2=1-Z$, gives

$$E-E_{\rm lin}=x-x_1=\frac{(1-Z)x^2}{d+x}. \tag{A}$$

Equation (A) holds for any size of correction within the model. It contains the exact $x$ on the right, so it is an identity for the error and not yet an explicit expansion.

Now let $S_0\to0$ at fixed $a$ and $d$, by varying $c$. Then $Z$ stays fixed and $x=x_1+O(x_1^2)$, so (A) becomes $(1-Z)x_1^2/d+O(x_1^3)$. The second derivative is

$$\Sigma''(\varepsilon)=\frac{2a}{d^3},\qquad\text{hence}\qquad \frac12Z\Sigma''(\varepsilon)=\frac{Za}{d^3}=\frac{1-Z}{d}.$$

The leading error is therefore

$$E-E_{\rm lin}=\frac12Z\,\Sigma''(\varepsilon)\,x_1^2+O(x_1^3)=\frac12Z^3\Sigma''(\varepsilon)S_0^2+O(S_0^3). \tag{B}$$

One factor $Z$ comes from solving for $x$ with the linear term on the left. The other two come from $x_1^2=Z^2S_0^2$.

The sign follows from (A). Since $d+x$ has the sign of $d$, the exact root is displaced from $E_{\rm lin}$ in the direction that leads from the pole to $\varepsilon$, whether the correction is positive or negative. For an empty state with its pole above, $\Sigma$ lies below its tangent, so the exact energy lies below the linearised one.

At fixed $x_1$ with $|x_1|\ll|d|$, a weak pole gives $1-Z\simeq a/d^2$ and an error near $ax_1^2/d^3$, which vanishes with $a$. If instead $Z$ is held fixed while the pole is moved, the leading error varies as $1/d$. A value of $Z$ alone therefore does not determine the accuracy of the linearisation.

### 4. The next term and the range of convergence

Set $u=x/d$ and $u_1=x_1/d$. Dividing (A) by $d$ gives

$$u=u_1+(1-Z)\frac{u^2}{1+u}=u_1+(1-Z)(u^2-u^3+\cdots).$$

The second-order solution is $u=u_1+(1-Z)u_1^2$, so $u^2=u_1^2+2(1-Z)u_1^3+\cdots$. Inserting this yields

$$u=u_1+(1-Z)u_1^2+(1-Z)(1-2Z)u_1^3+\cdots .$$

For the convergence, multiply $u-u_1=(1-Z)u^2/(1+u)$ by $1+u$ and collect terms:

$$Zu^2+(1-u_1)u-u_1=0,\qquad u=\frac{-(1-u_1)+\sqrt{(1-u_1)^2+4Zu_1}}{2Z}.$$

The plus sign gives $u=0$ at $u_1=0$. The expression under the root is $u_1^2+(4Z-2)u_1+1$. For $0<Z<1$ its zeros are complex conjugates with product one, so both have modulus one. They are the branch points nearest the origin, and the series converges for

$$|x_1|<|d| .$$

The linearised correction must be smaller than the distance from the Kohn–Sham level to the pole. For (B) alone to be accurate, it must in general be much smaller.

### 5. A case with no second derivative

Divide the strength equally between poles at $\varepsilon+D$ and $\varepsilon-D$:

$$\Sigma(\varepsilon+x)=s+\frac a2\left(\frac1{x-D}+\frac1{x+D}\right)=s+\frac{ax}{x^2-D^2}.$$

The pole part is odd in $x$, so $\Sigma''(\varepsilon)=0$. For small $x$ it equals $-ax/D^2-ax^3/D^4+\cdots$. With $Z=1/(1+a/D^2)$, the quasiparticle equation gives

$$x-x_1=-\frac{Za}{D^4}x_1^3+\cdots=\frac16Z\,\Sigma'''(\varepsilon)x_1^3+\cdots,$$

because $\Sigma'''(\varepsilon)=-6a/D^4$. The slope is as large as for one pole of strength $a$ at distance $D$, yet the quadratic error is gone. Curvature, not slope alone, produces the leading error in (B).

### 6. An empty band edge

Measure energies from $\varepsilon$. Then $d=-12.0$ eV, and

$$c=S_0-\frac ad=0.600+3.000=3.600\ \text{eV},$$

$$\Sigma'(\varepsilon)=-\frac{36}{144}=-0.2500,\qquad Z=\frac1{1.25}=0.8000,$$

$$\Sigma''(\varepsilon)=\frac{2\times36}{(-12)^3}=-0.04167\ \text{eV}^{-1},\qquad x_1=0.8000\times0.600=0.4800\ \text{eV}.$$

Here $h=3.6-12=-8.4$ eV has the sign of $d$, so the chosen root is dominant. The quadratic gives

$$x=12+\frac{-8.4-\sqrt{8.4^2+144}}2=0.4761\ \text{eV},$$

with weight 0.787. The other root is a satellite at 15.12 eV with weight 0.213.

The linearised energy is too high by 3.93 meV, or 0.8% of the exact correction. Equation (B) gives

$$\tfrac12(0.8000)(-0.04167)(0.4800)^2=-3.84\ \text{meV}.$$

The next term multiplies this by $1+(1-2Z)u_1=1+(-0.6)(-0.04)=1.024$, which accounts for the difference at the digits shown. Setting $Z=1$, and so using $S_0$ itself as the correction, would overshoot by 123.9 meV.

With the pole held fixed, a larger correction shows the quadratic growth and then the higher terms:

| $S_0$ (eV) | $E-E_{\rm lin}$ (meV) | Equation (B) (meV) |
|---|---:|---:|
| 0.3 | −0.97 | −0.96 |
| 0.6 | −3.93 | −3.84 |
| 1.2 | −16.1 | −15.4 |
| 2.4 | −67.6 | −61.4 |

Moving the pole to 6 eV with $a=9$ eV² keeps $Z=0.8000$ and $x_1=0.4800$ eV, but changes the error to −8.06 meV. This is the $1/d$ dependence found above.

In this example a second Newton step, which uses the value and slope of $\Sigma$ at $E_{\rm lin}$, removes almost all of the error. A pole close to the solution can make more steps necessary. The algebra leading to (A), repeated about $E_{\rm lin}$, shows that the remaining error is quadratic in the first one to leading order, with a prefactor that depends on $E_{\rm lin}$. Here the remaining error is −0.29 μeV.

### Other poles

For several poles at distances $w_j$ above $\varepsilon$ (negative if below), with strengths $a_j$, the step that led to (A) applies to each term:

$$E-E_{\rm lin}=Zx^2\sum_j\frac{a_j}{w_j^2(x-w_j)} . \tag{C}$$

The roots are now eigenvalues of a matrix that couples the level to one state per pole. In the following cases they were found by numerical diagonalisation, and the root of largest weight was taken. The value $S_0=0.600$ eV was held fixed by adjusting $c$, so that the comparison concerns linearisation and not a shift of the starting correction.

- **Spread pole.** The response of a real sheet is not concentrated at one energy. Spreading the 36 eV² uniformly from 6 to 18 eV, represented by 40 Gauss–Legendre points, gives $Z=0.750$ and an error of −5.79 meV. The nearer strength counts more because $\Sigma''$ weights it by $1/w^3$.
- **Pole on the occupied side.** Adding 12 eV² at 14 eV below the level gives $Z=0.763$ and an error of −2.75 meV. Its curvature has the opposite sign, and $x_1$ is also smaller.
- **Low-energy pole.** Adding only 0.001 eV² at 0.1 eV above the level gives $Z=0.741$ and $x_1=0.444$ eV, but the dominant root is at 0.486 eV. The error is +41.5 meV, whereas the curvature estimate is −149 meV.

In the last case the correction exceeds the distance to the nearest pole, so an expansion about $\varepsilon$ cannot be trusted. The dominant root lies beyond the weak pole, where $x-w_j$ is positive. In (C) that pole contributes

$$0.741\times\frac{0.001\,(0.486)^2}{(0.1)^2(0.386)}\simeq+0.045\ \text{eV},$$

while the 12 eV pole contributes about −0.004 eV. Their sum is the error found. A tiny strength can thus spoil the tangent if its pole lies close to $\varepsilon$.

### The real channel

The parameters are rough values in the regime of a monolayer transition-metal dichalcogenide, where self-energy corrections to a band edge are of the order of half an eV. They do not describe a computed compound. The 0.1 eV pole is a crude stand-in for a plasmon of gate-induced carriers, with an illustrative strength. A real sheet plasmon has no single energy, since its energy falls to zero at long wavelength, and the edge stays empty only if the carriers are in the other band. The position of the model pole is tied here to the Kohn–Sham level. If the threshold moved with the corrected band, the 41.5 meV error would change, so it is a warning about the expansion and not a predicted shift.

A device also breaks the assumption of an isolated sheet. Model the static interaction in a polarisable sheet by $W(q)=e^2/[2\epsilon_0q(\kappa+r_0q)]$, where $\kappa$ is the mean dielectric constant of the two surroundings and $r_0$ is the sheet's screening length. An added point charge has half the change of $W$ at its own position as its polarisation energy. With $\int d^2q/(2\pi)^2=\int q\,dq/2\pi$, the empty edge moves by

$$\frac12\frac{e^2}{4\pi\epsilon_0}\int_0^\infty\!\left[\frac1{\kappa+r_0q}-\frac1{1+r_0q}\right]dq=-\frac{e^2}{4\pi\epsilon_0}\frac{\ln\kappa}{2r_0}.$$

For rough values $r_0=4$ nm and an oxide of dielectric constant 3.9 on one side, $\kappa=2.45$ and the shift is about −0.16 eV. This assumes direct contact and a static response, including that of the oxide's lattice. If only the oxide's electrons can follow, its constant is about 2.1 and the shift is about −0.08 eV. Added to $c$, the larger shift lowers the correction and reduces the linearisation error to −2.1 meV.

Lattice vibrations matter too. Suppose one oscillator of energy $\hbar\omega$ lowers the gap by $2S\hbar\omega n$, where $n$ is its thermal occupation and $S$ a coupling constant. With rough values $\hbar\omega=25$ meV and $S=2$, $n=0.613$ at 300 K, and the gap falls by about 61 meV from its value at 0 K. Spin–orbit splitting, self-consistency and vertex corrections are not sized here.

For these numbers the substrate's shift of the edge and the thermal change of the gap are both far larger than the 4 meV linearisation error. That ranking holds for a correction of about half an eV and poles many eV away. With $d=-12$ eV and $Z=0.8$, (B) reaches 10 meV at $|x_1|=\sqrt{0.010\times12/0.2}\simeq0.77$ eV. If that precision is wanted, a larger correction at these values of $d$ and $Z$ calls for further Newton steps or another solution of the full equation. A nearer pole can do so too, but need not: the 6 eV pole in the example gives an error of only 8 meV.
